# Optimal Drift-Region Doping under an Avalanche Constraint by Adjoint Gradients: test program

```python
# RESULT UNDER TEST
# The doping profile N(x) of a unipolar drift region that minimises the specific
# resistance R = integral dx/(q mu N) at fixed blocking voltage V is found with
# adjoint gradients under the avalanche condition I <= 1, where
#   I = integral alpha_n exp(S) dx,  S(x) = integral_0^x (alpha_p - alpha_n) dx'.
# It is compared with the fixed-critical-field optimum R = 3 V^2/(eps mu Ec^3).
# For alpha_n = alpha_p = C E^m the avalanche optimum has the closed form
#   R = 6(m+2)/(2m+1) V^2/(eps mu Es^3),  Es^(m-1) = (2m+1)/(3 C V).
# x = 0 is the blocking junction, x = W the n+ contact, E the field magnitude.
# Internal units: um, MV/cm, 1e16 cm^-3, 1/um, mOhm cm^2; 1 MV/cm * 1 um = 100 V.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize

Q = const.e
EPS_R, MU, V_TARGET = 9.7, 900.0, 1500.0
EPS = EPS_R * const.epsilon_0
SLOPE = Q * 1e22 / EPS * 1e-6 / 1e8        # field drop per um at 1e16 cm^-3
RES = 1e3 * 1e-4 / (Q * 1e16 * MU)         # mOhm cm^2 per um at 1e16 cm^-3
FINE = 480                                 # quadrature cells over the drift region
A_N, B_N, A_P, B_P = 2e4, 33.0, 3e4, 25.0  # rough 4H-SiC regime, 1/um and MV/cm
POWER = 7


def sic(field):
    """Ionisation coefficients of electrons and holes and their field slopes."""
    f = np.maximum(field, 0.02)
    an, ap = A_N * np.exp(-B_N / f), A_P * np.exp(-B_P / f)
    return an, ap, an * B_N / f**2, ap * B_P / f**2


def stronger_sic(field):
    return tuple(1.5 * value for value in sic(field))


def power_law(field):
    f = np.maximum(field, 0.02)
    a = (f / 2.5)**POWER
    return a, a, POWER * a / f, POWER * a / f


def avalanche(field, dx, coef):
    """ln I and its derivatives per unit change of alpha_n*dx and alpha_p*dx."""
    an, ap = coef(field)[:2]
    step = (ap - an) * dx
    s = np.cumsum(step) - step / 2
    top = s.max()
    growth = np.exp(s - top)
    w = an * dx * growth
    total = w.sum()
    tail = (np.cumsum(w[::-1])[::-1] - w / 2) / total
    return top + np.log(total), growth / total - tail, tail


def state(z):
    """Unknowns: ln N of each layer, sqrt(n) ln W, field at the n+ contact."""
    n = len(z) - 2
    doping, width = np.exp(z[:n]), np.exp(z[n] / np.sqrt(n))
    dx = width / FINE
    drop = np.repeat(SLOPE * doping * dx, FINE // n)
    field = z[-1] + np.cumsum(drop[::-1])[::-1] - drop / 2
    return doping, width, dx, drop, field


def evaluate(z, limit):
    """ln R, ln V, ln(limit quantity) and gradients; limit: model or peak field."""
    n = len(z) - 2
    root = np.sqrt(n)
    doping, width, dx, drop, field = state(z)

    def pull_back(by_field, explicit_width):
        p = (np.cumsum(by_field) - by_field / 2) * drop
        return np.concatenate([p.reshape(n, -1).sum(axis=1),
                               [(p.sum() + explicit_width) / root, by_field.sum()]])

    inv = 1 / doping
    ln_r = np.log(RES * width / n * inv.sum())
    g_r = np.concatenate([-inv / inv.sum(), [1 / root, 0.0]])
    ln_v = np.log(100 * dx * field.sum())
    g_v = pull_back(np.full(FINE, 1 / field.sum()), 1.0)
    if callable(limit):
        ln_a, by_n, by_p = avalanche(field, dx, limit)
        an, ap, dan, dap = limit(field)
        g_a = pull_back(dx * (by_n * dan + by_p * dap),
                        dx * np.sum(by_n * an + by_p * ap))
    else:
        peak = z[-1] + drop.sum()
        ln_a = np.log(peak / limit)
        g_a = np.concatenate([drop.reshape(n, -1).sum(axis=1),
                              [drop.sum() / root, 1.0]]) / peak
    return (ln_r, ln_v, ln_a), (g_r, g_v, g_a)


def uniform_start(n):
    return np.concatenate([np.full(n, np.log(0.9)), [np.sqrt(n) * np.log(9.4), 0.8]])


def graded_start(n):
    width = 1.5 * V_TARGET / 100 / 2.4
    nodes = 2.4 * np.sqrt(1 - np.arange(n + 1) / n)
    doping = -np.diff(nodes) / (SLOPE * width / n)
    return np.concatenate([np.log(doping), [np.sqrt(n) * np.log(width), 0.0]])


def optimise(z, limit):
    n = len(z) - 2
    ln_target = np.log(V_TARGET)
    for _ in range(3):                     # restarts refresh the curvature estimate
        ref = evaluate(z, limit)[0][0]

        def cost(y):
            values, grads = evaluate(y, limit)
            f = n * np.exp(values[0] - ref)
            return f, f * grads[0]

        cons = [{"type": "eq", "fun": lambda y: evaluate(y, limit)[0][1] - ln_target,
                 "jac": lambda y: evaluate(y, limit)[1][1]},
                {"type": "ineq", "fun": lambda y: -evaluate(y, limit)[0][2],
                 "jac": lambda y: -evaluate(y, limit)[1][2]}]
        z = minimize(cost, z, jac=True, method="SLSQP", constraints=cons,
                     bounds=[(None, None)] * (n + 1) + [(0, None)],
                     options={"maxiter": 400, "ftol": 1e-10}).x
    values = evaluate(z, limit)[0]
    assert abs(values[1] - ln_target) < 1e-5 and values[2] < 1e-5
    return z, np.exp(values[0])


def multipliers(z, limit):
    """Least-squares Lagrange multipliers and relative stationarity residual."""
    g_r, g_v, g_a = evaluate(z, limit)[1]
    keep = np.ones(len(z), bool)
    keep[-1] = z[-1] > 1e-6                # drop the contact field if at its bound
    matrix = np.column_stack([g_v, g_a])[keep]
    mult = np.linalg.lstsq(matrix, g_r[keep], rcond=None)[0]
    return mult, np.linalg.norm(matrix @ mult - g_r[keep]) / np.linalg.norm(g_r)


def resistance_si(factor, field, volt=V_TARGET):
    """factor * V^2/(eps mu E^3), evaluated in SI, returned in mOhm cm^2."""
    return factor * volt**2 / (EPS * MU * 1e-4 * (field * 1e8)**3) * 1e7


def level_optimum(volt):
    """Continuous optimum from stationarity in field space, by fixed point."""
    de = 1e-3
    field = (np.arange(5000, 0, -1) - 0.5) * de
    an, ap = sic(field)[:2]
    g = ap.copy()

    def widths(peak):
        kappa = 1 / np.interp(peak, field[::-1], (g / field)[::-1])
        s = np.where(field < peak, np.maximum(field - kappa * g, 0), 0)
        return s * volt / 100 / np.sum(field * s)

    old = 0.0
    for _ in range(60):
        peak = brentq(lambda p: avalanche(field, widths(p), sic)[0], 1.8, 4.0)
        dx = widths(peak)
        by_n, by_p = avalanche(field, dx, sic)[1:]
        g = np.sqrt(g * (an * by_n + ap * by_p))
        change, old = abs(peak - old), peak
    assert change < 1e-6
    return RES * SLOPE * np.sum(dx**2) / de, peak, dx.sum()


def breakdown_voltage(field, dx, coef):
    """Bias shifts the field of a fixed charge uniformly; clip where undepleted."""
    shift = brentq(lambda c: avalanche(np.maximum(field + c, 0), dx, coef)[0], -1.2, 1.0)
    return 100 * dx * np.maximum(field + shift, 0).sum()


# --- adjoint gradients against central finite differences
rng = np.random.default_rng(1)
z_test = uniform_start(40) + np.concatenate([0.1 * rng.normal(size=40), [0.2, 0.05]])
grads = np.array(evaluate(z_test, sic)[1])
numeric = np.zeros_like(grads)
for j in range(len(z_test)):
    d = np.zeros(len(z_test))
    d[j] = 1e-5
    numeric[:, j] = (np.array(evaluate(z_test + d, sic)[0])
                     - np.array(evaluate(z_test - d, sic)[0])) / 2e-5
grad_error = np.max(np.abs(grads - numeric) / np.abs(grads).max(axis=1)[:, None])
assert grad_error < 1e-6

# --- fixed peak field: layer optimiser against the analytical coefficients
EC_TEST = 2.5
r_field_1 = optimise(uniform_start(1), EC_TEST)[1]
r_field_40 = optimise(uniform_start(40), EC_TEST)[1]
coef_1 = r_field_1 / resistance_si(1, EC_TEST)
coef_40 = r_field_40 / resistance_si(1, EC_TEST)
assert abs(coef_1 / (27 / 8) - 1) < 1e-4
assert 1 - 1e-5 < coef_40 / 3 < 1.005      # finite layers can only add resistance

# --- power-law ionisation: layer optimiser against the closed form
m = POWER
e_star = ((2 * m + 1) * 2.5**m / (3 * V_TARGET / 100))**(1 / (m - 1))
r_power = resistance_si(6 * (m + 2) / (2 * m + 1), e_star)
excess = []
for layers in (10, 20, 40):
    z_pow, r_pow = optimise(uniform_start(layers), power_law)
    excess.append(r_pow / r_power - 1)
assert excess[0] > excess[1] > excess[2] > -5e-4 and excess[2] < 0.01
mult_pow, kkt_pow = multipliers(z_pow, power_law)
assert kkt_pow < 5e-3 and abs(mult_pow[0] - (2 + 3 / (m - 1))) < 0.01

# --- fixed-field designs judged by the avalanche integral
CELLS = 20000
u = (np.arange(CELLS) + 0.5) / CELLS
V_LEN = V_TARGET / 100
ec_tri = brentq(lambda e: avalanche(e * (1 - u), 2 * V_LEN / e / CELLS, sic)[0], 1.8, 4)
ec_cal = brentq(lambda e: avalanche(e * np.sqrt(1 - u), 1.5 * V_LEN / e / CELLS, sic)[0],
                1.8, 4)
naive_field, naive_dx = ec_tri * np.sqrt(1 - u), 1.5 * V_LEN / ec_tri / CELLS
i_naive = np.exp(avalanche(naive_field, naive_dx, sic)[0])
bv_naive = breakdown_voltage(naive_field, naive_dx, sic)
r_naive, r_cal = resistance_si(3, ec_tri), resistance_si(3, ec_cal)
assert i_naive > 1 and bv_naive < V_TARGET


# --- avalanche integral against the carrier continuity equations
def carriers(peak, width, start):
    def rhs(x, j):
        an, ap = sic(peak * np.sqrt(max(1 - x / width, 0.0)))[:2]
        rate = an * j[0] + ap * j[1]
        return [rate, -rate]
    return solve_ivp(rhs, (0, width), start, rtol=1e-9, atol=1e-12).y[:, -1]


w_cal = 1.5 * V_LEN / ec_cal
hole_left = carriers(ec_cal, w_cal, [0.0, 1.0])[1]
assert abs(hole_left) < 2e-5               # self-sustained current at breakdown
from_n = carriers(0.97 * ec_cal, w_cal, [1.0, 0.0])
from_p = carriers(0.97 * ec_cal, w_cal, [0.0, 1.0])
gain = from_n[0] - from_n[1] / from_p[1] * from_p[0]
i_sub = np.exp(avalanche(0.97 * ec_cal * np.sqrt(1 - u), w_cal / CELLS, sic)[0])
assert abs(1 - 1 / gain - i_sub) < 1e-4

# --- avalanche-constrained optima of the worked example
z_uni, r_uni = optimise(uniform_start(1), sic)
r_3 = optimise(uniform_start(3), sic)[1]
r_10 = optimise(uniform_start(10), sic)[1]
z_opt, r_opt = optimise(uniform_start(40), sic)
r_other = optimise(graded_start(40), sic)[1]
assert abs(r_other / r_opt - 1) < 1e-3
mult, kkt = multipliers(z_opt, sic)
assert kkt < 5e-3
r_cont, peak_cont, w_cont = level_optimum(V_TARGET)
assert 0.999 < r_opt / r_cont < 1.01
assert r_uni > r_3 > r_10 > r_opt and r_cont < r_cal
slope_v = (np.log(level_optimum(1.02 * V_TARGET)[0] / level_optimum(0.98 * V_TARGET)[0])
           / np.log(1.02 / 0.98))
assert abs(slope_v - mult[0]) < 0.05

N_opt, W_opt, dx_opt, drop_opt, E_opt = state(z_opt)
N_uni, W_uni, dx_uni, drop_uni, E_uni = state(z_uni)
peak_opt, peak_uni = z_opt[-1] + drop_opt.sum(), z_uni[-1] + drop_uni.sum()
assert N_opt[0] > N_opt.min() < N_opt[-1]  # doping rises towards both ends
m_loc = B_P / peak_cont
ratio_est = (2 * (m_loc + 2) / (2 * m_loc + 1)
             * ((m_loc + 2) / (2 * m_loc + 1))**(3 / (m_loc - 1)))


# --- sizes of neglected effects (rough 4H-SiC parameters)
def mobility_rise(doping):
    relative = (1 + (1 / 20)**0.76) / (1 + (doping / 20)**0.76)
    return 100 * (np.sum(1 / (doping * relative)) / np.sum(1 / doping) - 1)


NC, DONOR_DEPTH, BARRIER, MASS = 1700.0, 0.10, 1.3, 0.4
k_ion = NC / 2 * np.exp(-DONOR_DEPTH * Q / (const.k * 300))
free = k_ion / 2 * (np.sqrt(1 + 4 * N_opt / k_ion) - 1)
ion_rise = 100 * (np.sum(1 / free) / np.sum(1 / N_opt) - 1)


def tunnel_current(peak):
    f, phi, mass = peak * 1e8, BARRIER * Q, MASS * const.m_e
    expo = 4 * np.sqrt(2 * mass) * phi**1.5 / (3 * const.hbar * Q * f)
    return Q**3 * f**2 / (8 * np.pi * const.h * phi * MASS) * np.exp(-expo) / 1e4


def overdoped(z):
    dx, field = state(z)[2], state(z)[4]
    return breakdown_voltage(z[-1] + 1.05 * (field - z[-1]), dx, sic)


bv_strong = breakdown_voltage(E_opt, dx_opt, stronger_sic)
dead_nm = 5.0 / (peak_opt * 1e8) * 1e9
fall_nm = 1e3 * dx_opt * np.sum(E_opt > 0.9 * peak_opt)

print(f"Inputs: V = {V_TARGET:.0f} V, mobility = {MU:.0f} cm2/Vs, eps_r = {EPS_R}")
print(f"Electrons: a = {A_N*1e4:.1e} 1/cm, b = {B_N:.0f} MV/cm")
print(f"Holes: a = {A_P*1e4:.1e} 1/cm, b = {B_P:.0f} MV/cm")
print(f"Largest relative adjoint gradient error: {grad_error:.1e}")
print(f"Fixed-field coefficient, 1 layer: {coef_1:.4f} (27/8 = {27/8:.4f})")
print(f"Fixed-field coefficient, 40 layers: {coef_40:.4f} (limit 3)")
print(f"Power law m = {m}: closed-form R = {r_power:.4f} mOhm cm2, E* = {e_star:.3f} MV/cm")
print("Excess over it, 10/20/40 layers: " + ", ".join(f"{100*e:.3f}" for e in excess) + " %")
print(f"Power-law voltage exponent: {mult_pow[0]:.4f} (formula {2+3/(m-1):.4f})")
print(f"Below breakdown: I = {i_sub:.5f}, carrier equations {1-1/gain:.5f}")
print(f"Triangular-field Ec at avalanche: {ec_tri:.4f} MV/cm")
print(f"Graded design with that Ec: R = {r_naive:.4f} mOhm cm2, W = {naive_dx*CELLS:.3f} um")
print(f"  its avalanche integral at target V: {i_naive:.3f}")
print(f"  its true breakdown voltage: {bv_naive:.1f} V")
print(f"Recalibrated graded design: Ec = {ec_cal:.4f} MV/cm, W = {w_cal:.3f} um")
print(f"  its R: {r_cal:.4f} mOhm cm2")
print(f"Best uniform layer: R = {r_uni:.4f} mOhm cm2, N = {N_uni[0]:.3f}e16 cm-3")
print(f"  W = {W_uni:.3f} um, peak {peak_uni:.3f}, contact {z_uni[-1]:.3f} MV/cm")
print(f"Avalanche optimum R, 3 layers: {r_3:.4f} mOhm cm2")
print(f"Avalanche optimum R, 10 layers: {r_10:.4f} mOhm cm2")
print(f"Avalanche optimum R, 40 layers: {r_opt:.4f} mOhm cm2")
print(f"  same from the graded start: {r_other:.4f} mOhm cm2")
print(f"  W = {W_opt:.3f} um, peak {peak_opt:.3f}, contact {z_opt[-1]:.3f} MV/cm")
print(f"  relative stationarity residual: {kkt:.1e}")
print(f"Continuous optimum: R = {r_cont:.4f} mOhm cm2, W = {w_cont:.3f} um")
print(f"  peak field: {peak_cont:.4f} MV/cm")
for i in (0, 1, 4, 9, 19, 29, 38, 39):
    print(f"  layer {i+1:2d}: centre {(i+0.5)*W_opt/40:.3f} um, N = {N_opt[i]:.3f}e16 cm-3")
print(f"R saving, continuous vs recalibrated graded: {100*(1-r_cont/r_cal):.2f} %")
print(f"  power-law estimate with m = {m_loc:.2f}: {100*(1-ratio_est):.2f} %")
print(f"R saving, 40 layers vs best uniform: {100*(1-r_opt/r_uni):.2f} %")
print(f"R saving, 3 layers vs best uniform: {100*(1-r_3/r_uni):.2f} %")
print(f"Voltage exponent: multiplier {mult[0]:.3f}, re-optimised {slope_v:.3f}")
print(f"Doping-dependent mobility: R {mobility_rise(N_opt):+.2f} % (uniform {mobility_rise(N_uni):+.2f} %)")
print(f"Incomplete ionisation at 300 K, {DONOR_DEPTH:.2f} eV donor: R {ion_rise:+.2f} %")
print(f"Mobility as T^-2.4, 425 K against 300 K: R times {(425/300)**2.4:.2f}")
print(f"Tunnelling, {BARRIER} eV barrier, mass {MASS}: {tunnel_current(peak_opt):.1e} A/cm2")
print(f"  same for the uniform layer: {tunnel_current(peak_uni):.1e} A/cm2")
print(f"Largest doping / band density of states: {N_opt.max()/NC:.1e}")
print(f"Dead space for 5 eV: {dead_nm:.1f} nm; field falls 10 % in {fall_nm:.0f} nm")
print(f"Doping 5 % high: breakdown {overdoped(z_opt):.0f} V (uniform {overdoped(z_uni):.0f} V)")
print(f"Both coefficients 1.5 times larger: breakdown {bv_strong:.0f} V")
print(f"Edge termination at 80 %: R {100*((1/0.8)**slope_v-1):+.0f} % after redesign")
print("every check passed")
```

Running it gives:

```
Inputs: V = 1500 V, mobility = 900 cm2/Vs, eps_r = 9.7
Electrons: a = 2.0e+08 1/cm, b = 33 MV/cm
Holes: a = 3.0e+08 1/cm, b = 25 MV/cm
Largest relative adjoint gradient error: 3.7e-10
Fixed-field coefficient, 1 layer: 3.3750 (27/8 = 3.3750)
Fixed-field coefficient, 40 layers: 3.0020 (limit 3)
Power law m = 7: closed-form R = 0.7347 mOhm cm2, E* = 2.425 MV/cm
Excess over it, 10/20/40 layers: 1.319, 0.543, 0.215 %
Power-law voltage exponent: 2.5000 (formula 2.5000)
Below breakdown: I = 0.33625, carrier equations 0.33625
Triangular-field Ec at avalanche: 2.7923 MV/cm
Graded design with that Ec: R = 0.4011 mOhm cm2, W = 8.058 um
  its avalanche integral at target V: 4.062
  its true breakdown voltage: 1436.4 V
Recalibrated graded design: Ec = 2.6980 MV/cm, W = 8.339 um
  its R: 0.4446 mOhm cm2
Best uniform layer: R = 0.4651 mOhm cm2, N = 1.266e16 cm-3
  W = 8.491 um, peak 2.769, contact 0.764 MV/cm
Avalanche optimum R, 3 layers: 0.4426 mOhm cm2
Avalanche optimum R, 10 layers: 0.4261 mOhm cm2
Avalanche optimum R, 40 layers: 0.4214 mOhm cm2
  same from the graded start: 0.4214 mOhm cm2
  W = 8.528 um, peak 2.844, contact 0.127 MV/cm
  relative stationarity residual: 2.7e-07
Continuous optimum: R = 0.4205 mOhm cm2, W = 8.529 um
  peak field: 2.8881 MV/cm
  layer  1: centre 0.107 um, N = 2.959e16 cm-3
  layer  2: centre 0.320 um, N = 1.823e16 cm-3
  layer  5: centre 0.959 um, N = 1.229e16 cm-3
  layer 10: centre 2.026 um, N = 1.050e16 cm-3
  layer 20: centre 4.158 um, N = 1.151e16 cm-3
  layer 30: centre 6.290 um, N = 1.599e16 cm-3
  layer 39: centre 8.209 um, N = 4.231e16 cm-3
  layer 40: centre 8.422 um, N = 7.329e16 cm-3
R saving, continuous vs recalibrated graded: 5.44 %
  power-law estimate with m = 8.66: 5.87 %
R saving, 40 layers vs best uniform: 9.40 %
R saving, 3 layers vs best uniform: 4.84 %
Voltage exponent: multiplier 2.311, re-optimised 2.311
Doping-dependent mobility: R +2.58 % (uniform +1.83 %)
Incomplete ionisation at 300 K, 0.10 eV donor: R +7.29 %
Mobility as T^-2.4, 425 K against 300 K: R times 2.31
Tunnelling, 1.3 eV barrier, mass 0.4: 4.0e-03 A/cm2
  same for the uniform layer: 2.1e-03 A/cm2
Largest doping / band density of states: 4.3e-03
Dead space for 5 eV: 17.6 nm; field falls 10 % in 782 nm
Doping 5 % high: breakdown 1467 V (uniform 1467 V)
Both coefficients 1.5 times larger: breakdown 1421 V
Edge termination at 80 %: R +67 % after redesign
every check passed
```
